# Maxwell-Wagner Charging and Threshold Drift in a Two-Layer Gate Dielectric: verification in Python

```python
"""Maxwell-Wagner charging of a leaky two-layer gate dielectric.

Result under test, for a voltage V held across initially neutral ohmic layers:
    Q(t) = Q_inf*(1 - exp(-t/tau))
    tau = (eps1*d2 + eps2*d1)/(s1*d2 + s2*d1)
    Q_inf = V*(s2*eps1 - s1*eps2)/(s1*d2 + s2*d1)
    threshold shift = -Q*d2/eps2, final value V*(1 - tau*s2/eps2)
Layer 1 touches the channel, layer 2 touches the gate. d = thickness,
eps = permittivity, s = conductivity, Q = interface charge per area.
Fields and currents are positive from gate to channel. SI units inside.
"""
from collections import namedtuple
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq

q, eps0, kB, hbar = const.e, const.epsilon_0, const.k, const.hbar
Layer = namedtuple("Layer", "d eps s")
nm = 1e-9


def charging_time(a, b):
    return (a.eps*b.d + b.eps*a.d)/(a.s*b.d + b.s*a.d)


def steady_charge(a, b, volt):
    return volt*(b.s*a.eps - a.s*b.eps)/(a.s*b.d + b.s*a.d)


def fields(a, b, volt, charge):
    den = a.eps*b.d + b.eps*a.d
    return (b.eps*volt + b.d*charge)/den, (a.eps*volt - a.d*charge)/den


class Mesh:
    """Poisson and continuity on many nodes; charge may appear on any node."""

    def __init__(self, a, b, n_a=24, n_b=16):
        self.c = np.r_[np.full(n_b, b.eps*n_b/b.d), np.full(n_a, a.eps*n_a/a.d)]
        self.g = np.r_[np.full(n_b, b.s*n_b/b.d), np.full(n_a, a.s*n_a/a.d)]
        self.kc, self.kg = self.stiffness(self.c), self.stiffness(self.g)
        self.kc_inv = np.linalg.inv(self.kc)
        self.rate = -self.kg @ self.kc_inv
        self.interface = n_b - 1
        self.size = n_a + n_b - 1

    @staticmethod
    def stiffness(w):
        off = -w[1:-1]
        return np.diag(w[:-1] + w[1:]) + np.diag(off, 1) + np.diag(off, -1)

    def potential(self, rho, v_gate, v_channel=0.0):
        load = rho.copy()
        load[0] += self.c[0]*v_gate
        load[-1] += self.c[-1]*v_channel
        return self.kc_inv @ load

    def charge_rate(self, rho, volt):
        out = -self.kg @ self.potential(rho, volt)
        out[0] += self.g[0]*volt
        return out

    def evolve(self, volt, time, start=None):
        rho = np.zeros(self.size) if start is None else start
        source = self.charge_rate(np.zeros(self.size), volt)
        big = np.zeros((self.size + 1, self.size + 1))
        big[:-1, :-1] = self.rate
        big[:-1, -1] = source
        return (expm(big*time) @ np.r_[rho, 1.0])[:-1]

    def steady(self, volt):
        source = self.charge_rate(np.zeros(self.size), volt)
        return np.linalg.solve(self.rate, -source)

    def gate_current(self, rho, volt):
        phi = self.potential(rho, volt)
        phi_rate = self.kc_inv @ self.charge_rate(rho, volt)
        return self.g[0]*(volt - phi[0]) - self.c[0]*phi_rate[0]


# Rough parameters of an Al2O3 / HfO2 stack on GaN
T = 300.0
thermal_volt = kB*T/q
V = 1.0
al2o3 = Layer(15*nm, 9*eps0, 1e-13)
hfo2 = Layer(10*nm, 18*eps0, 1e-12)
tau = charging_time(al2o3, hfo2)
Q_inf = steady_charge(al2o3, hfo2, V)
C2 = hfo2.eps/hfo2.d
shift = -Q_inf/C2

# Transient, steady state, recovery and gate current against the mesh model
leaky_channel_side = (al2o3._replace(s=2e-12), hfo2._replace(s=3e-13))
matched = (al2o3, hfo2._replace(s=al2o3.s*hfo2.eps/al2o3.eps))
for a, b in [(al2o3, hfo2), leaky_channel_side, matched]:
    mesh = Mesh(a, b)
    t_c, q_s = charging_time(a, b), steady_charge(a, b, V)
    scale = a.eps*V/a.d
    den = a.eps*b.d + b.eps*a.d
    j_steady = V*a.s*b.s/(a.s*b.d + b.s*a.d)
    j_extra = q_s**2*a.d*b.d/(V*den*t_c)
    for time in (0.0, 0.3*t_c, t_c, 4*t_c):
        rho = mesh.evolve(V, time)
        expected = q_s*(1 - np.exp(-time/t_c))
        assert abs(rho[mesh.interface] - expected) < 1e-7*scale
        assert np.max(np.abs(np.delete(rho, mesh.interface))) < 1e-7*scale
        j_formula = j_steady + j_extra*np.exp(-time/t_c)
        assert abs(mesh.gate_current(rho, V)/j_formula - 1) < 1e-6
    final = mesh.steady(V)
    assert abs(final[mesh.interface] - q_s) < 1e-7*scale
    assert abs(j_steady*(a.eps/a.s - b.eps/b.s) - final[mesh.interface]) < 1e-7*scale
    final_shift = -final[mesh.interface]*b.d/b.eps
    assert abs(final_shift - V*(1 - t_c*b.s/b.eps)) < 1e-6*V
    relaxed = mesh.evolve(0.0, t_c, final)
    assert abs(relaxed[mesh.interface] - q_s*np.exp(-1)) < 1e-7*scale
    phi = mesh.potential(final, V)
    e1, e2 = fields(a, b, V, q_s)
    assert abs(phi[mesh.interface] - e1*a.d) < 1e-6*V
    assert abs(V - phi[mesh.interface] - e2*b.d) < 1e-6*V
assert steady_charge(*leaky_channel_side, V) < 0 < Q_inf

# Threshold shift from a nonlinear channel solved together with the stack
mesh = Mesh(al2o3, hfo2)
mass = 0.2*const.m_e
states = mass*kB*T/(np.pi*hbar**2)


def channel_density(v_gate, rho):
    def density(v_s):
        return states*np.logaddexp(0, (v_s - 1.0)/thermal_volt)

    def imbalance(v_s):
        phi = mesh.potential(rho, v_gate, v_s)
        return mesh.c[-1]*(phi[-1] - v_s) - q*density(v_s)
    return density(brentq(imbalance, -5, 5, xtol=1e-13))


def gate_voltage(target, rho):
    return brentq(lambda v: channel_density(v, rho)/target - 1, -3, 6, xtol=1e-10)


sheet = np.zeros(mesh.size)
sheet[mesh.interface] = Q_inf
for target in (1e15, 3e16):
    solved = gate_voltage(target, sheet) - gate_voltage(target, 0*sheet)
    assert abs(solved - shift) < 1e-6

# Time for a given drift, checked by evolving the mesh to that time
limit = 0.1
t_limit = -tau*np.log(1 - limit/abs(shift))
assert abs(mesh.evolve(V, t_limit)[mesh.interface]/C2 - limit) < 1e-6

# Neglected effect: conduction that depends on field
E1_0, E2_0 = fields(al2o3, hfo2, V, 0.0)
E1_f, E2_f = fields(al2o3, hfo2, V, Q_inf)


def nonlinear_response(j1, j2):
    def net(charge):
        e1, e2 = fields(al2o3, hfo2, V, charge)
        return j2(e2) - j1(e1)
    end = brentq(net, 0, al2o3.eps*V/al2o3.d, xtol=1e-15)
    t63 = quad(lambda x: 1/net(x), 0, end*(1 - np.exp(-1)))[0]
    return -end/C2, t63


def hopping(layer, length=1*nm):
    x0 = length/(2*thermal_volt)
    return lambda e: layer.s*np.sinh(x0*e)/x0


def poole_frenkel(layer, optical_eps, e_ref):
    def lowering(e):
        return np.sqrt(q*max(e, 0.0)/(np.pi*eps0*optical_eps))
    return lambda e: layer.s*e*np.exp((lowering(e) - lowering(e_ref))/thermal_volt)


ohm = nonlinear_response(lambda e: al2o3.s*e, lambda e: hfo2.s*e)
assert abs(ohm[0]/shift - 1) < 1e-6 and abs(ohm[1]/tau - 1) < 1e-6
hop = nonlinear_response(hopping(al2o3), hopping(hfo2))
pf = nonlinear_response(poole_frenkel(al2o3, 3.0, E1_0),
                        poole_frenkel(hfo2, 4.0, E2_0))

# Neglected effect: channel capacitance, estimated here for degenerate electrons,
# acts as extra thickness at the channel in the voltage balance only; it adds to
# d1 wherever d1 appears in tau and Q_inf
C_quantum = q**2*mass/(np.pi*hbar**2)
C_channel = 1/(1/C_quantum + 2*nm/(9*eps0))
extra = al2o3.eps/C_channel
thicker = al2o3._replace(d=al2o3.d + extra)
tau_channel = charging_time(thicker, hfo2)
shift_channel = -steady_charge(thicker, hfo2, V)/C2

# Neglected effect: charge centroid 1 nm inside the channel-side layer
shift_centroid = -Q_inf*(1/C2 + 1*nm/al2o3.eps)

# Neglected effect: temperature of use, thermally activated conductivities
T_hot = 423.0


def heated(layer, energy_ev):
    factor = np.exp(energy_ev*q/kB*(1/T - 1/T_hot))
    return layer._replace(s=layer.s*factor)


hot = (heated(al2o3, 0.3), heated(hfo2, 0.3))
uneven = (heated(al2o3, 0.3), heated(hfo2, 0.2))
shift_hot = -steady_charge(*hot, V)/C2
shift_uneven = -steady_charge(*uneven, V)/C2

# Neglected effect: tunnelling, with a generous supply of 1e13 cm^-2 and 1e14 /s
J_inf = al2o3.s*E1_f
J_extra = mesh.gate_current(np.zeros(mesh.size), V) - J_inf


def tunnel_log_ratio(layer, barrier_ev, mass_ratio, field):
    def decay(x):
        height = max(barrier_ev - field*x, 0.0)*q
        return np.sqrt(2*mass_ratio*const.m_e*height)/hbar
    exponent = 2*quad(decay, 0, layer.d)[0]
    return np.log10(q*1e17*1e14/J_inf) - exponent/np.log(10)


tunnel_1 = tunnel_log_ratio(al2o3, 2.0, 0.25, E1_f)
tunnel_2 = tunnel_log_ratio(hfo2, 1.5, 0.15, E2_0)


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


MVcm = 1e8
show("Stack voltage", V, "V")
show("Temperature", T, "K")
for name, layer in (("Al2O3 (channel side)", al2o3), ("HfO2 (gate side)", hfo2)):
    show(name + " thickness", layer.d/nm, "nm")
    show(name + " relative permittivity", layer.eps/eps0)
    show(name + " conductivity", layer.s/100, "S/cm")
    show(name + " own relaxation time eps/s", layer.eps/layer.s, "s")
    show(name + " capacitance", layer.eps/layer.d*100, "uF/cm2")
show("Charging time tau", tau, "s")
show("Charging time tau", tau/60, "min")
show("Steady interface charge", Q_inf*100, "uC/cm2")
show("Steady interface charge / e", Q_inf/q*1e-4, "cm^-2")
show("Al2O3 field at start", E1_0/MVcm, "MV/cm")
show("Al2O3 field in steady state", E1_f/MVcm, "MV/cm")
show("HfO2 field at start", E2_0/MVcm, "MV/cm")
show("HfO2 field in steady state", E2_f/MVcm, "MV/cm")
show("Final threshold shift", shift, "V")
show("Final threshold shift", shift*1000, "mV")
show("Drift limit chosen", limit, "V")
show("Time to reach drift limit", t_limit, "s")
show("Gate current just after step", (J_inf + J_extra)*1e-4, "A/cm2")
show("Steady gate current", J_inf*1e-4, "A/cm2")
print("Neglected effects, rough parameters:")
show("Hopping (1 nm hops): final shift", hop[0], "V")
show("Hopping: time to 63 % of final charge", hop[1], "s")
show("Poole-Frenkel: final shift", pf[0], "V")
show("Poole-Frenkel: time to 63 % of final charge", pf[1], "s")
show("Channel capacitance (degenerate electrons)", C_channel*100, "uF/cm2")
show("Channel capacitance as extra Al2O3", extra/nm, "nm")
show("With channel capacitance: tau", tau_channel, "s")
show("With channel capacitance: final shift", shift_channel, "V")
show("Charge centroid 1 nm into Al2O3: shift", shift_centroid, "V")
show("Hot operation temperature", T_hot, "K")
show("Hot, both activation energies 0.3 eV: tau", charging_time(*hot), "s")
show("Hot, both 0.3 eV: final shift", shift_hot, "V")
show("Hot, HfO2 0.2 eV, Al2O3 0.3 eV: tau", charging_time(*uneven), "s")
show("Hot, HfO2 0.2 eV, Al2O3 0.3 eV: shift", shift_uneven, "V")
show("log10(tunnel/leakage current), Al2O3", tunnel_1, "", ".1f")
show("log10(tunnel/leakage current), HfO2", tunnel_2, "", ".1f")
show("Al2O3 peak field / rough breakdown 8 MV/cm", E1_f/(8*MVcm), "", ".3f")
show("HfO2 peak field / rough breakdown 4 MV/cm", E2_0/(4*MVcm), "", ".3f")
print("finished without a failed check")
```

It prints:

```
Stack voltage: 1 V
Temperature: 300 K
Al2O3 (channel side) thickness: 15 nm
Al2O3 (channel side) relative permittivity: 9
Al2O3 (channel side) conductivity: 1e-15 S/cm
Al2O3 (channel side) own relaxation time eps/s: 796.9 s
Al2O3 (channel side) capacitance: 0.5313 uF/cm2
HfO2 (gate side) thickness: 10 nm
HfO2 (gate side) relative permittivity: 18
HfO2 (gate side) conductivity: 1e-14 S/cm
HfO2 (gate side) own relaxation time eps/s: 159.4 s
HfO2 (gate side) capacitance: 1.594 uF/cm2
Charging time tau: 199.2 s
Charging time tau: 3.32 min
Steady interface charge: 0.3984 uC/cm2
Steady interface charge / e: 2.487e+12 cm^-2
Al2O3 field at start: 0.5 MV/cm
Al2O3 field in steady state: 0.625 MV/cm
HfO2 field at start: 0.25 MV/cm
HfO2 field in steady state: 0.0625 MV/cm
Final threshold shift: -0.25 V
Final threshold shift: -250 mV
Drift limit chosen: 0.1 V
Time to reach drift limit: 101.8 s
Gate current just after step: 1e-09 A/cm2
Steady gate current: 6.25e-10 A/cm2
Neglected effects, rough parameters:
Hopping (1 nm hops): final shift: -0.2309 V
Hopping: time to 63 % of final charge: 185.1 s
Poole-Frenkel: final shift: -0.07338 V
Poole-Frenkel: time to 63 % of final charge: 67.67 s
Channel capacitance (degenerate electrons): 3.07 uF/cm2
Channel capacitance as extra Al2O3: 2.595 nm
With channel capacitance: tau: 193.7 s
With channel capacitance: final shift: -0.2151 V
Charge centroid 1 nm into Al2O3: shift: -0.3 V
Hot operation temperature: 423 K
Hot, both activation energies 0.3 eV: tau: 6.821 s
Hot, both 0.3 eV: final shift: -0.25 V
Hot, HfO2 0.2 eV, Al2O3 0.3 eV: tau: 18.59 s
Hot, HfO2 0.2 eV, Al2O3 0.3 eV: shift: -0.1062 V
log10(tunnel/leakage current), Al2O3: -23.7
log10(tunnel/leakage current), HfO2: -2.8
Al2O3 peak field / rough breakdown 8 MV/cm: 0.078
HfO2 peak field / rough breakdown 4 MV/cm: 0.062
finished without a failed check
```
